\section*{EXAFS $\sigma^2$ for the first four shells of copper: correlated Debye and Einstein models}

\subsection*{Question}

I need the mean-square relative displacement that enters the EXAFS Debye--Waller factor $e^{-2k_e^2\sigma_j^2}$ of fcc Cu, where $k_e$ is the photoelectron wavenumber:
\begin{equation}
\sigma_j^2=\left\langle\left[(\mathbf u_j-\mathbf u_0)\cdot\hat{\mathbf R}_j\right]^2\right\rangle .
\label{eq:def}
\end{equation}
Here atom 0 is the absorber, atom $j$ sits in shell $j$ at the equilibrium separation $\mathbf R_j$, and $\mathbf u$ denotes a displacement from equilibrium.

My data are:
\begin{itemize}
\item atomic mass $M=63.546$ amu;
\item Debye temperature $\Theta_D=343$ K (compiled value listed by Wikipedia, temperature not stated), to be used at every temperature;
\item temperatures $T=0$, 80 K and 300 K.
\end{itemize}

\begin{enumerate}
\item What are $\sigma_1^2,\dots,\sigma_4^2$ in the correlated Debye model?
\item Which Einstein temperature gives each shell the same classical (high-temperature) $\sigma_j^2$, and how do the two models then compare for the first shell?
\end{enumerate}
I have no lattice constant at hand. Do I need one?

\subsection*{Answer}

You don't need the lattice constant $a$: it cancels between the shell radius and the Debye wavenumber. The derivation shows where.

\textbf{1. Sum over phonons.} Take a harmonic crystal of $N$ atoms, one per primitive cell, with periodic boundary conditions. With real polarization vectors $\mathbf e_{\mathbf ks}$,
\begin{equation}
\mathbf u_j=\sum_{\mathbf k s}\sqrt{\frac{\hbar}{2NM\omega_{\mathbf ks}}}\;\mathbf e_{\mathbf ks}\left(a_{\mathbf ks}e^{i\mathbf k\cdot\mathbf R_j}+a_{\mathbf ks}^\dagger e^{-i\mathbf k\cdot\mathbf R_j}\right).
\end{equation}
The uniform translations at $\mathbf k=0$ are left out, since they drop out of $\mathbf u_j-\mathbf u_0$. With $\mathbf R_0=0$, each mode enters the difference through $z\,a+z^*a^\dagger$, where $z=e^{i\mathbf k\cdot\mathbf R_j}-1$. In thermal equilibrium different modes are uncorrelated, and
\begin{equation}
\left\langle(za+z^*a^\dagger)^2\right\rangle=|z|^2(2\bar n+1)=2\left(1-\cos\mathbf k\cdot\mathbf R_j\right)\coth\frac{\hbar\omega}{2k_BT},
\end{equation}
where $\bar n$ is the Bose--Einstein occupation. Therefore
\begin{equation}
\sigma_j^2=\frac{\hbar}{NM}\sum_{\mathbf ks}(\mathbf e_{\mathbf ks}\cdot\hat{\mathbf R}_j)^2\,\frac{1-\cos\mathbf k\cdot\mathbf R_j}{\omega_{\mathbf ks}}\coth\frac{\hbar\omega_{\mathbf ks}}{2k_BT}.
\label{eq:sum}
\end{equation}
The cosine carries the correlation between the two atoms.

\textbf{2. Debye model.} Let all three branches have $\omega=ck$, and replace the Brillouin zone by a sphere of equal volume with radius $k_D=(6\pi^2n)^{1/3}$, where $n$ is the number of atoms per volume. Then $\omega_D=ck_D=k_B\Theta_D/\hbar$. At fixed $\mathbf k$ the three polarization vectors are orthonormal, so $\sum_s(\mathbf e_{\mathbf ks}\cdot\hat{\mathbf R}_j)^2=1$. The average over directions of $\mathbf k$ is
\begin{equation}
\frac12\int_{-1}^{1}\left(1-\cos kR_ju\right)du=1-\frac{\sin kR_j}{kR_j}.
\end{equation}
With the reduced mass $\mu=M/2$ of the pair, Eq.~\eqref{eq:sum} becomes
\begin{equation}
\sigma_j^2=\frac{\hbar}{2\mu}\int_0^{\omega_D}\frac{\rho_j(\omega)}{\omega}\coth\frac{\hbar\omega}{2k_BT}\,d\omega,\qquad
\rho_j=\frac{3\omega^2}{\omega_D^3}\left[1-\frac{\sin(\omega R_j/c)}{\omega R_j/c}\right].
\label{eq:debye}
\end{equation}

\textbf{3. Dimensionless form.} Put $x=\omega/\omega_D$ and $q_j=k_DR_j$:
\begin{equation}
\sigma_j^2=A\,J_j(T),\quad A=\frac{3\hbar^2}{Mk_B\Theta_D},\quad
J_j=\int_0^1\left[x-\frac{\sin q_jx}{q_j}\right]\coth\frac{\Theta_Dx}{2T}\,dx .
\label{eq:J}
\end{equation}
An fcc crystal has $n=4/a^3$, and its first four shells lie at $R_j=a\sqrt{j/2}$. Hence
\begin{equation}
q_j=(24\pi^2)^{1/3}\sqrt{j/2},
\end{equation}
and $a$ is gone.

Two limits have closed forms. At $T=0$ the coth is 1, so
\begin{equation}
J_j(0)=\frac12-\frac{1-\cos q_j}{q_j^2}.
\label{eq:zero}
\end{equation}
For $T\gg\Theta_D$, $\coth y\to1/y$ gives
\begin{equation}
J_j\to\frac{2T}{\Theta_D}\left[1-\frac{\mathrm{Si}(q_j)}{q_j}\right],\qquad \mathrm{Si}(q)=\int_0^q\frac{\sin t}{t}\,dt .
\label{eq:high}
\end{equation}

\textbf{4. Einstein model.} Replace $\rho_j$ by a single line of unit weight, $\delta(\omega-\omega_E)$, with $\Theta_E=\hbar\omega_E/k_B$:
\begin{equation}
\sigma_E^2=\frac{\hbar}{2\mu\omega_E}\coth\frac{\Theta_E}{2T}=\frac{\hbar^2}{Mk_B\Theta_E}\coth\frac{\Theta_E}{2T}.
\label{eq:einstein}
\end{equation}
Its classical limit is $2\hbar^2T/(Mk_B\Theta_E^2)$. Equating this to $A$ times Eq.~\eqref{eq:high} yields
\begin{equation}
\Theta_{E,j}=\frac{\Theta_D}{\sqrt{3\left[1-\mathrm{Si}(q_j)/q_j\right]}}.
\label{eq:thetaE}
\end{equation}

\textbf{5. Numbers.} The two ingredients of $A$ are $\hbar^2/M=0.0658\ \mathrm{meV\,\text{\AA}^2}$ and $k_B\Theta_D=29.6\ \mathrm{meV}$, so
\begin{equation}
A=\frac{3\times 0.0658\ \mathrm{meV\,\text{\AA}^2}}{29.6\ \mathrm{meV}}=6.68\times10^{-3}\ \text{\AA}^2 .
\end{equation}
For the first shell at 300 K, numerical integration of Eq.~\eqref{eq:J} gives $J_1=1.14$, hence $\sigma_1^2=AJ_1=7.60\times10^{-3}\ \text{\AA}^2$. The other entries follow in the same way, with $\sigma_j^2$ in $10^{-3}\ \text{\AA}^2$:

\begin{center}
\begin{tabular}{ccccccc}
\hline
$j$ & $R_j/a$ & $q_j$ & $\sigma_j^2$ (0 K) & $\sigma_j^2$ (80 K) & $\sigma_j^2$ (300 K) & $\Theta_{E,j}$ (K)\\
\hline
1 & $\sqrt{1/2}$ & 4.38 & 2.87 & 3.24 & 7.60 & 252\\
2 & $1$ & 6.19 & 3.34 & 3.87 & 9.45 & 226\\
3 & $\sqrt{3/2}$ & 7.58 & 3.25 & 3.87 & 9.76 & 221\\
4 & $\sqrt{2}$ & 8.75 & 3.18 & 3.85 & 9.88 & 220\\
$\infty$ & $\infty$ & $\infty$ & 3.34 & 4.48 & 12.1 & 198\\
\hline
\end{tabular}
\end{center}

The last row is the uncorrelated limit, in which the sine term of Eq.~\eqref{eq:J} vanishes and $\sigma^2$ is twice the one-atom mean-square displacement along $\hat{\mathbf R}$. At 300 K, correlation lowers the first-shell value by 37.2\% relative to that limit.

\textbf{6. Reading the table.} At 300 K, $\sigma_j^2$ rises from each shell to the next. At 0 K it doesn't: the second shell has the largest value of the four. The reason is the oscillating term in Eq.~\eqref{eq:zero}. Since $q_2$ lies within two percent of $2\pi$, $1-\cos q_2$ is nearly zero, and the zero-point motions of the two atoms along the bond are almost uncorrelated.

\textbf{7. Debye against Einstein, first shell.} With $\Theta_{E,1}=252$ K, Eq.~\eqref{eq:einstein} gives, again in $10^{-3}\ \text{\AA}^2$:

\begin{center}
\begin{tabular}{cccc}
\hline
 & 0 K & 80 K & 300 K\\
\hline
Correlated Debye & 2.87 & 3.24 & 7.60\\
Einstein & 3.02 & 3.29 & 7.61\\
\hline
\end{tabular}
\end{center}

At 300 K the two differ by less than one percent. At 0 K the Einstein value is higher by 5.2\%. The sign follows from the Cauchy--Schwarz inequality:
\begin{equation}
\left(\int\frac{\rho_1}{\omega}\,d\omega\right)^2\le\int\rho_1\,d\omega\int\frac{\rho_1}{\omega^2}\,d\omega=\frac{w_1}{\omega_E^2},\qquad
w_1=1-\frac{3(\sin q_1-q_1\cos q_1)}{q_1^3}.
\end{equation}
The equality uses the classical matching condition, $\int\rho_1\omega^{-2}d\omega=\omega_E^{-2}$. Here $w_1=0.982$ is below 1, so $\int(\rho_1/\omega)\,d\omega<1/\omega_E$. Multiplying by $\hbar/2\mu$ puts the Debye zero-point value below the Einstein one.